# Comment on the claim that a silicon-stable oxide excludes silica: test program

```python
"""
Result under test: an oxide MO2 that is stable against silicon at fixed oxygen
content has a window mu_low < mu_O < mu_high in which Si and MO2 coexist without
silica. Supplied oxygen lifts mu_O to mu_high = g_S/2, where Si + O2 -> SiO2 is
allowed, whatever the stability of MO2.

Symbols (formation free energies in eV per formula unit at temperature T):
  g_S: SiO2   g_M: MO2   g_D: MSi2   g_mix: MO2 + SiO2 -> MSiO4   g_X: XO2
  mu_O: chemical potential per O atom, zero for half an O2 molecule at 1 bar
Phase equilibria are found by linear programming: the total free energy is
minimized over phase amounts under element conservation, with no reaction given.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog

T = 900.0                                  # K
kT = const.k * T / const.e                 # eV
g_S, g_M, g_D, g_mix = -7.5, -9.5, -1.5, -0.2
p_gas = 1e-9                               # bar
exposure = 10.0                            # s
n_S = 22.0                                 # SiO2 units per nm^3
gamma = 1.0                                # J/m^2, assumed interface cost
hartree = const.physical_constants["Hartree energy in eV"][0]


def equilibrium(si, m, o, x=0.0, gM=g_M, gD=g_D, gX=0.0,
                silicate=False, mu=None):
    """Minimum free energy and phase amounts. If mu is given, oxygen is
    exchanged with a reservoir and its amount is not conserved."""
    phases = {                             # (Si, M, O, X), free energy
        "Si": ((1, 0, 0, 0), 0.0), "M": ((0, 1, 0, 0), 0.0),
        "X": ((0, 0, 0, 1), 0.0), "O2": ((0, 0, 2, 0), 0.0),
        "SiO2": ((1, 0, 2, 0), g_S), "MO2": ((0, 1, 2, 0), gM),
        "MSi2": ((2, 1, 0, 0), gD), "XO2": ((0, 0, 2, 1), gX)}
    if silicate:
        phases["MSiO4"] = ((1, 1, 4, 0), gM + g_S + g_mix)
    if mu is not None:
        del phases["O2"]                   # the reservoir replaces the gas
    content = np.array([v[0] for v in phases.values()], float).T
    cost = np.array([v[1] for v in phases.values()])
    total = np.array([si, m, o, x], float)
    if mu is not None:
        cost = cost - mu * content[2]
        content, total = content[[0, 1, 3]], total[[0, 1, 3]]
    res = linprog(cost, A_eq=content, b_eq=total, method="highs")
    assert res.status == 0
    return res.fun, dict(zip(phases, res.x))


def near(a, b, tol=1e-6):
    return abs(a - b) < tol


def slopes(**kw):
    """Left and right derivative of minimum free energy in oxygen content."""
    h = 0.1
    mid = equilibrium(10, 1, 2, **kw)[0]
    left = (mid - equilibrium(10, 1, 2 - h, **kw)[0]) / h
    right = (equilibrium(10, 1, 2 + h, **kw)[0] - mid) / h
    return left, right


# Derived formulas
dG_a = g_S - g_M
dG_b = g_S + g_D - g_M
mu_high = g_S / 2
mu_low = max(g_M, g_M - g_D) / 2

# Stability criterion against free-energy minimization, random energies
rng = np.random.default_rng(4)
n_stable = n_unstable = 0
for _ in range(200):
    gm, gd = rng.uniform(-12, -5), rng.uniform(-3, 1)
    margin = min(g_S - gm, g_S + gd - gm)
    if abs(margin) < 1e-3:
        continue                           # numerically undecided tie
    silica = equilibrium(10, 1, 2, gM=gm, gD=gd)[1]["SiO2"]
    assert (silica < 1e-6) == (margin > 0)
    n_stable += margin > 0
    n_unstable += margin < 0
assert n_stable > 20 and n_unstable > 20

# Kink of the free energy gives both window edges
left, right = slopes()
assert near(left, mu_low) and near(right, mu_high)
assert near(right - left, min(dG_a, dG_b) / 2)
left_strong, right_strong = slopes(gM=-12.0)
assert near(right_strong, right) and left_strong < left - 1

# Finite oxygen supply: one SiO2 per O2, MO2 untouched
closed = equilibrium(10, 1, 2)[1]
supplied = equilibrium(10, 1, 2.6)[1]
depleted = equilibrium(10, 1, 1.8)[1]
control = equilibrium(10, 1, 2, gM=-8.5)[1]
assert near(closed["SiO2"], 0) and near(closed["MO2"], 1)
assert near(supplied["SiO2"], 0.3) and near(supplied["MO2"], 1)
assert near(depleted["SiO2"], 0) and near(depleted["MSi2"], 0.1)
assert near(control["SiO2"], 1) and near(control["MO2"], 0)

# Oxygen reservoir below, inside and above the window, and the actual gas
mu_gas = 0.5 * kT * np.log(p_gas)
below = equilibrium(10, 1, 0, mu=mu_low - 0.05)[1]
inside = equilibrium(10, 1, 0, mu=(mu_low + mu_high) / 2)[1]
above = equilibrium(10, 1, 0, mu=mu_high + 0.05)[1]
in_gas = equilibrium(10, 1, 0, mu=mu_gas)[1]
assert near(below["MSi2"], 1) and near(below["SiO2"], 0)
assert near(inside["MO2"], 1) and near(inside["Si"], 10)
for state in (above, in_gas):
    assert near(state["MO2"], 1) and near(state["SiO2"], 10)

# Threshold pressure: minimize the free energy of a closed vessel that starts
# with one O2 at p_gas and excess Si; golden-section search in ln(n_gas)
mp.mp.dps = 130
kT_mp, g_mp, p_mp = mp.mpf(kT), mp.mpf(g_S), mp.mpf(p_gas)


def vessel(log_n):
    n = mp.e ** log_n
    return n * kT_mp * (mp.log(p_mp * n) - 1) + (1 - n) * g_mp


lo, hi = mp.mpf(-150), mp.mpf(0)
ratio = (mp.sqrt(5) - 1) / 2
for _ in range(100):
    a, b = hi - ratio * (hi - lo), lo + ratio * (hi - lo)
    if vessel(a) < vessel(b):
        hi = b
    else:
        lo = a
p_vessel = float(p_mp * mp.e ** ((lo + hi) / 2))
p_star = np.exp(g_S / kT)
assert abs(p_vessel / p_star - 1) < 1e-8
p_low = np.exp(2 * mu_low / kT)
drive = kT * np.log(p_gas / p_star)

# Impingement rate: Maxwell quadrature against the closed formula
mass = 31.998 * const.atomic_mass
pressure = p_gas * const.bar
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * T)
v_th = np.sqrt(const.k * T / mass)
mean = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 40)[0]
flux_quad = pressure / (const.k * T) * v_th * mean
assert abs(flux_quad / flux - 1) < 1e-7
flux_nm = flux * 1e-18                     # O2 per nm^2 per s
dose_O = 2 * flux_nm * exposure            # O atoms per nm^2
thickness = dose_O / (2 * n_S)             # nm
gamma_eV = gamma / const.e * 1e-18         # eV/nm^2
t_repaid = gamma_eV / (n_S * drive)        # nm

# Silicate: forms first in full equilibrium, silica after MO2 is used up
mu_silicate = (g_S + g_mix) / 2
left_sil, right_sil = slopes(silicate=True)
assert near(right_sil, mu_silicate) and near(left_sil, mu_low)
sil_few = equilibrium(10, 1, 2.6, silicate=True)[1]
sil_many = equilibrium(10, 1, 4.8, silicate=True)[1]
assert near(sil_few["MSiO4"], 0.3) and near(sil_few["SiO2"], 0)
assert near(sil_many["MSiO4"], 1) and near(sil_many["SiO2"], 0.4)
late_slope = (equilibrium(10, 1, 4.9, silicate=True)[0]
              - equilibrium(10, 1, 4.8, silicate=True)[0]) / 0.1
assert near(late_slope, mu_high)

# Scavenger X added to a stack that already holds 0.3 SiO2 per MO2
scavenged = {gx: equilibrium(10, 1, 2.6, x=1, gX=gx)[1]
             for gx in (-7.0, -7.8, -8.5)}
assert near(scavenged[-7.0]["SiO2"], 0.3)
assert near(scavenged[-7.8]["SiO2"], 0) and near(scavenged[-7.8]["MO2"], 1)
assert near(scavenged[-8.5]["SiO2"], 0) and near(scavenged[-8.5]["MO2"], 0.3)


def amounts(label, state, names):
    text = ", ".join(f"{s} {abs(state[s]):.2f}" for s in names.split())
    print(f"{label}: {text} (formula units)")


print(f"temperature: {T:.0f} K;  kT: {kT:.5f} eV")
print(f"g_S (SiO2): {g_S:.2f} eV;  g_M (MO2): {g_M:.2f} eV")
print(f"g_D (MSi2): {g_D:.2f} eV;  g_mix (silicate): {g_mix:.2f} eV")
print(f"closed reaction to SiO2 + M: {dG_a:+.2f} eV")
print(f"closed reaction to SiO2 + MSi2: {dG_b:+.2f} eV")
print(f"random oxides tested: {n_stable} stable, {n_unstable} unstable")
print(f"mu_low, formula: {mu_low:.3f} eV;  left slope: {left:.3f} eV")
print(f"mu_high, formula: {mu_high:.3f} eV;  right slope: {right:.3f} eV")
print(f"mu_high converted: {mu_high / hartree:.5f} hartree")
print(f"window width: {mu_high - mu_low:.3f} eV")
print(f"slopes for g_M = -12 eV: {left_strong:.3f}, {right_strong:.3f} eV")
print("Start: 10 Si + 1 MO2")
amounts("no oxygen added", closed, "Si MO2 SiO2 MSi2")
amounts("0.3 O2 added", supplied, "Si MO2 SiO2 MSi2")
amounts("0.1 O2 removed", depleted, "Si MO2 SiO2 MSi2")
amounts("control g_M = -8.5 eV, none added", control, "Si MO2 SiO2 MSi2")
amounts("reservoir 0.05 eV below window", below, "Si MO2 SiO2 MSi2")
amounts("reservoir at mid-window", inside, "Si MO2 SiO2 MSi2")
amounts("reservoir 0.05 eV above window", above, "Si MO2 SiO2 MSi2")
print(f"gas pressure: {p_gas:.1e} bar;  its mu_O: {mu_gas:.3f} eV")
amounts("reservoir at gas pressure", in_gas, "Si MO2 SiO2 MSi2")
print(f"threshold p*, formula: {p_star:.3e} bar")
print(f"threshold p*, vessel minimization: {p_vessel:.3e} bar")
print(f"pressure at mu_low: {p_low:.3e} bar;  ratio: {p_star / p_low:.0f}")
print(f"driving free energy at gas pressure: {drive:.3f} eV per SiO2")
print(f"impingement, formula: {flux_nm:.4f} O2 per nm^2 per s")
print(f"impingement, quadrature: {flux_quad * 1e-18:.4f} O2 per nm^2 per s")
print(f"exposure: {exposure:.0f} s;  O dose limit: {dose_O:.2f} per nm^2")
print(f"SiO2 density: {n_S:.0f} per nm^3;  O per nm of SiO2: "
      f"{2 * n_S:.0f} per nm^2")
print(f"supply-limited SiO2 thickness: {thickness:.3f} nm")
print(f"interface cost: {gamma:.1f} J/m^2 = {gamma_eV:.3f} eV/nm^2")
print(f"thickness that repays it: {t_repaid:.4f} nm")
print(f"silicate threshold: {mu_silicate:.3f} eV;  slope: {right_sil:.3f} eV")
amounts("silicate allowed, 0.3 O2 added", sil_few, "Si MO2 MSiO4 SiO2")
amounts("silicate allowed, 1.4 O2 added", sil_many, "Si MO2 MSiO4 SiO2")
print(f"slope after MO2 is used up: {late_slope:.3f} eV")
print("Scavenger: 1 X added to 9.7 Si + 1 MO2 + 0.3 SiO2")
for gx, state in scavenged.items():
    amounts(f"g_X = {gx:.1f} eV, mu_X = {gx / 2:.2f} eV", state,
            "SiO2 MO2 MSi2 XO2")
print("all assertions hold")
```

Printed output:

```
temperature: 900 K;  kT: 0.07756 eV
g_S (SiO2): -7.50 eV;  g_M (MO2): -9.50 eV
g_D (MSi2): -1.50 eV;  g_mix (silicate): -0.20 eV
closed reaction to SiO2 + M: +2.00 eV
closed reaction to SiO2 + MSi2: +0.50 eV
random oxides tested: 96 stable, 103 unstable
mu_low, formula: -4.000 eV;  left slope: -4.000 eV
mu_high, formula: -3.750 eV;  right slope: -3.750 eV
mu_high converted: -0.13781 hartree
window width: 0.250 eV
slopes for g_M = -12 eV: -5.250, -3.750 eV
Start: 10 Si + 1 MO2
no oxygen added: Si 10.00, MO2 1.00, SiO2 0.00, MSi2 0.00 (formula units)
0.3 O2 added: Si 9.70, MO2 1.00, SiO2 0.30, MSi2 0.00 (formula units)
0.1 O2 removed: Si 9.80, MO2 0.90, SiO2 0.00, MSi2 0.10 (formula units)
control g_M = -8.5 eV, none added: Si 7.00, MO2 0.00, SiO2 1.00, MSi2 1.00 (formula units)
reservoir 0.05 eV below window: Si 8.00, MO2 0.00, SiO2 0.00, MSi2 1.00 (formula units)
reservoir at mid-window: Si 10.00, MO2 1.00, SiO2 0.00, MSi2 0.00 (formula units)
reservoir 0.05 eV above window: Si 0.00, MO2 1.00, SiO2 10.00, MSi2 0.00 (formula units)
gas pressure: 1.0e-09 bar;  its mu_O: -0.804 eV
reservoir at gas pressure: Si 0.00, MO2 1.00, SiO2 10.00, MSi2 0.00 (formula units)
threshold p*, formula: 1.004e-42 bar
threshold p*, vessel minimization: 1.004e-42 bar
pressure at mu_low: 1.592e-45 bar;  ratio: 631
driving free energy at gas pressure: 5.893 eV per SiO2
impingement, formula: 1.5526 O2 per nm^2 per s
impingement, quadrature: 1.5526 O2 per nm^2 per s
exposure: 10 s;  O dose limit: 31.05 per nm^2
SiO2 density: 22 per nm^3;  O per nm of SiO2: 44 per nm^2
supply-limited SiO2 thickness: 0.706 nm
interface cost: 1.0 J/m^2 = 6.242 eV/nm^2
thickness that repays it: 0.0481 nm
silicate threshold: -3.850 eV;  slope: -3.850 eV
silicate allowed, 0.3 O2 added: Si 9.70, MO2 0.70, MSiO4 0.30, SiO2 0.00 (formula units)
silicate allowed, 1.4 O2 added: Si 8.60, MO2 0.00, MSiO4 1.00, SiO2 0.40 (formula units)
slope after MO2 is used up: -3.750 eV
Scavenger: 1 X added to 9.7 Si + 1 MO2 + 0.3 SiO2
g_X = -7.0 eV, mu_X = -3.50 eV: SiO2 0.30, MO2 1.00, MSi2 0.00, XO2 0.00 (formula units)
g_X = -7.8 eV, mu_X = -3.90 eV: SiO2 0.00, MO2 1.00, MSi2 0.00, XO2 0.30 (formula units)
g_X = -8.5 eV, mu_X = -4.25 eV: SiO2 0.00, MO2 0.30, MSi2 0.70, XO2 1.00 (formula units)
all assertions hold
```
